# Why relativity matters for light molecules at chemical accuracy

**Question**

I am calculating atomisation energies of small fluorides, LiF and CF4 among them, and want them to chemical accuracy, meaning 1 kcal/mol. My Hamiltonian is nonrelativistic. I justified this by noting that relativistic corrections are of relative order $(Z\alpha)^2$, which for fluorine is 0.0043, less than half a per cent. My molecules are also closed-shell singlets, so I expected no spin-orbit effect. Is it safe to leave relativity out?

**Answer**

For CF4 it is not safe: at the Hartree-Fock level, relativity weakens the binding by about 0.12 eV, or 11 kJ/mol. For LiF the shift is about 0.03 eV, which is below your threshold but takes up two thirds of it. Two points in your argument need repair. Half a per cent is not small on the scale you have set, and the spin-orbit effect sits in the free atoms, not in the molecule.

**What is being compared**

Define the atomisation energy, with clamped nuclei and no zero-point energy, as

$$D=\sum_{\rm atoms}E_{\rm atom}-E_{\rm molecule}.$$

A negative shift $\Delta D$ means weaker binding. Chemical accuracy is 0.0434 eV. In the small basis used below, the Hartree-Fock value of $D$ for CF4 is 13.09 eV, so the permitted relative error is $0.0434/13.09=0.0033$. That is already less than your 0.0043.

The estimate $(Z\alpha)^2$ is in any case not a law for $D$. Relativity acts most strongly near the nuclei and shifts the total energies. For a fluorine atom the scalar (spin-independent) shift is −2.37 eV when the repulsion between electrons keeps its nonrelativistic form. Most of this cancels between atoms and molecule, and the remainder has to be calculated.

**The one-electron terms**

I use atomic units with $\alpha=1/c$, and measure $E$ from the rest energy. For an electron in a potential $V$, the Dirac equation couples a large component $\phi$ and a small component $\chi$:

$$(V-E)\phi+c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi=0,\qquad c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi+(V-E-2c^2)\chi=0.$$

Solve the second equation for $\chi$ and expand for $|E-V|\ll 2c^2$:

$$\chi=\frac{c}{2c^2+E-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi\approx\frac1{2c}\left(1-\frac{E-V}{2c^2}\right)\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi .$$

Insert this into the first equation. With $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2=2T$,

$$\left[T+V+\frac{\alpha^2}{4}\,\boldsymbol\sigma\!\cdot\!\mathbf p\,V\,\boldsymbol\sigma\!\cdot\!\mathbf p\right]\phi=E\left(1+\frac{\alpha^2}{2}T\right)\phi .$$

The factor on the right also appears in the norm, because to this order $\langle\chi|\chi\rangle=\frac{\alpha^2}{4}\langle\phi|p^2|\phi\rangle=\frac{\alpha^2}{2}\langle\phi|T|\phi\rangle$. A normalised two-component function is therefore $\psi=(1+\frac{\alpha^2}{4}T)\phi$, or $\phi=(1-\frac{\alpha^2}{4}T)\psi$. Substitute this and multiply from the left by $(1-\frac{\alpha^2}{4}T)$. The right side becomes $E\psi$ up to order $\alpha^4$, and the correction to $T+V$ on the left is

$$h_1=\frac{\alpha^2}{4}\left[\boldsymbol\sigma\!\cdot\!\mathbf p\,V\,\boldsymbol\sigma\!\cdot\!\mathbf p-2T^2-TV-VT\right].$$

The Pauli-matrix product rule separates the first term:

$$\boldsymbol\sigma\!\cdot\!\mathbf p\,V\,\boldsymbol\sigma\!\cdot\!\mathbf p=\mathbf p\cdot V\mathbf p+i\boldsymbol\sigma\cdot(\mathbf pV\times\mathbf p).$$

*Scalar part.* Since $T^2=p^4/4$, the term $-\frac{\alpha^2}{2}T^2$ is the mass-velocity energy $-\frac{\alpha^2}{8}p^4$. For the rest, act on a function $f$:

$$\mathbf p\cdot V\mathbf p f=-\nabla V\cdot\nabla f-V\nabla^2f,$$

$$(TV+VT)f=-\tfrac12(\nabla^2V)f-\nabla V\cdot\nabla f-V\nabla^2f.$$

The difference is $\frac12(\nabla^2V)f$, so

$$h_{\rm scalar}=-\frac{\alpha^2}{8}p^4+\frac{\alpha^2}{8}\nabla^2V .$$

The second piece is the Darwin term. For a nucleus, $V=-Z/r$ and $\nabla^2V=4\pi Z\delta(\mathbf r)$, so it is positive and measures the electron density at the nucleus.

*Spin-dependent part.* In $\mathbf pV\times\mathbf p$ the mixed second derivatives cancel, which leaves $-\nabla V\times\nabla$. With $\mathbf p=-i\nabla$, $\nabla V=Z\mathbf r/r^3$ and $\boldsymbol\sigma=2\mathbf s$,

$$\frac{\alpha^2}{4}\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)=\frac{\alpha^2}{2}\frac{Z}{r^3}\,\mathbf l\cdot\mathbf s .$$

The expansion fails very close to a point nucleus, where $|V|$ reaches $2c^2$. I therefore use these operators only for first-order expectation values.

**The scalar shift of $D$**

Let $\lambda$ multiply $h_{\rm scalar}$ in the Hartree-Fock energy. The energy is stationary with respect to the orbitals at $\lambda=0$, so their response does not contribute to the first derivative. The first-order shift is the expectation value of $h_{\rm scalar}$ in the nonrelativistic Hartree-Fock state, and

$$\Delta D_{\rm scalar}\approx\sum_{\rm atoms}\langle h_{\rm scalar}\rangle-\langle h_{\rm scalar}\rangle_{\rm molecule}.$$

This can be tested against self-consistent calculations with the spin-free one-electron X2C Hamiltonian. X2C reduces the one-electron Dirac problem in a finite basis to an equivalent problem for its electron-like solutions; the spin-free version drops the spin-dependent terms. The repulsion between electrons is left in its nonrelativistic form in both calculations, so they share that omission.

**Why a singlet molecule has a spin-orbit shift in $D$**

The spin-orbit operator is a vector in spin space, so its expectation value vanishes in a state with $S=0$. Your expectation about the molecules is right in first order. Their fragments, however, include open-shell atoms: fluorine is $^2P$ and carbon is $^3P$. Lithium is $^2S$ and has $L=0$, so it has no first-order shift either.

Within one atomic $LS$ term, the spin-orbit operator is a scalar product of a vector in orbital space and a vector in spin space. By the Wigner-Eckart theorem these act as multiples of $\mathbf L$ and $\mathbf S$:

$$H_{\rm SO}=A\,\mathbf L\cdot\mathbf S .$$

Squaring $\mathbf J=\mathbf L+\mathbf S$ gives the levels:

$$E_J=\frac A2\left[J(J+1)-L(L+1)-S(S+1)\right].$$

For fluorine, $L=1$ and $S=\frac12$, so $E_{3/2}=A/2$ and $E_{1/2}=-A$. Weighted by their degeneracies, $4(A/2)+2(-A)=0$. A calculation without spin-orbit coupling therefore gives the weighted mean of the levels, while a real atom in its ground state lies lower. With $A<0$ the lowest level is $J=\frac32$, and

$$\delta_{\rm F}=\frac{|A|}2=\frac13\left(E_{1/2}-E_{3/2}\right).$$

For carbon, $L=S=1$ gives $E_2=A$, $E_1=-A$ and $E_0=-2A$. The weighted mean is again zero: $5A-3A-2A=0$. With $A>0$ the ground level is $J=0$, and $\delta_{\rm C}=2A$.

Lowering the free atoms brings the separated limit closer to the molecule. To first order in spin-orbit coupling,

$$\Delta D=\Delta D_{\rm scalar}-\sum_{\rm atoms}\delta_{\rm atom}.$$

**Calculating $A$, including the other electrons**

The nuclear term alone overestimates the splitting, because electrons screen the nucleus. Replacing $V$ by the repulsion $1/r_{ij}$ gives $\nabla_i(1/r_{ij})=-\mathbf r_{ij}/r_{ij}^3$, with $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$, and hence a term of opposite sign acting on $\mathbf s_i$.

There is also a magnetic term. Electron $i$, with charge −1 and velocity $\mathbf p_i$, produces at electron $j$ the field $\mathbf B=-\alpha\,\mathbf r_{ij}\times\mathbf p_i/r_{ij}^3$. The moment of electron $j$ is $-\alpha\mathbf s_j$ for $g=2$, so its energy is $\alpha\mathbf s_j\cdot\mathbf B$. Together,

$$H_{\rm SO}=\frac{\alpha^2}{2}\sum_i\frac{Z}{r_i^3}\mathbf l_i\cdot\mathbf s_i-\frac{\alpha^2}{2}\sum_{i\ne j}\frac{\mathbf r_{ij}\times\mathbf p_i}{r_{ij}^3}\cdot(\mathbf s_i+2\mathbf s_j).$$

To find $A$, take the determinant with the greatest $M_L$ and $M_S$ in the term. The products of ladder operators in $\mathbf L\cdot\mathbf S$ change $M_L$ and $M_S$, so they have no diagonal element, and the energy is $AM_LM_S$. For fluorine, the hole is in the $m=-1$, spin-down orbital, so $M_L=1$, $M_S=\frac12$ and the energy is $A/2$. For carbon, the $m=1$ and $m=0$ orbitals are both occupied with spin up, and the energy is $A$.

The two-electron part of this energy needs direct and exchange terms. Let $g=(\mathbf r_{12}\times\mathbf p_1)_z/r_{12}^3$, and let $\sigma_a=\pm\frac12$ be the spin projection of occupied orbital $a$. Then

$$E_2=-\frac{\alpha^2}{2}\sum_{ab}\left[(\sigma_a+2\sigma_b)\langle ab|g|ab\rangle-3\sigma_a\delta_{\sigma_a\sigma_b}\langle ab|g|ba\rangle\right].$$

The $x$ and $y$ components drop out because each spin operator acts on one electron and has no diagonal element. Exchange between opposite spins vanishes because it would require both spins to flip.

Several tests bear on this operator:

- For a single electron, the direct factor $\sigma_a+2\sigma_a$ equals the exchange factor $3\sigma_a$, so the electron does not act on itself. The calculation confirms this.
- A closed shell gives zero.
- For the one-electron ion F$^{8+}$, the calculated 2p splitting is 0.2958 eV, against 0.2979 eV from the exact Dirac levels. The difference is 0.7% of the Dirac value; higher orders in $Z\alpha$ and the finite basis both contribute.
- An electron far outside a 1s pair has $\mathbf r_{ij}\approx\mathbf r_i$. Each core electron then contributes $-\frac{\alpha^2}{2}\mathbf l_i\cdot\mathbf s_i/r_i^3$, the core spins cancel, and the mean core momentum is zero. The nuclear charge should be reduced from $Z$ to $Z-2$. For $Z=9$ the calculation gives 7.00.

With configuration-average Hartree-Fock orbitals for neutral fluorine, the one-electron and two-electron parts are

$$E_{3/2}=-0.02452+0.00797=-0.01655\ {\rm eV}.$$

The other electrons thus remove about a third of the nuclear term. The result means $A=-0.0331$ eV, a splitting of 0.0497 eV and $\delta_{\rm F}=0.0166$ eV. The measured splitting is roughly 0.05 eV. For carbon, $A=0.0017$ eV and $\delta_{\rm C}=0.0034$ eV. The fifth decimal of these energies is not converged: a larger p basis, with carbon orbitals optimised for the $^3P$ term, gives $\delta_{\rm F}=0.01663$ eV instead of 0.01655 eV and $\delta_{\rm C}=0.00342$ eV instead of 0.00335 eV. Spin-spin coupling, which can also shift the carbon levels, is left out.

**LiF in numbers**

The level of theory is Hartree-Fock in an uncontracted def2-TZVP basis, spin-unrestricted for the open-shell atoms here and for CF4 below. A parabola through three nonrelativistic energies puts the bond length at 1.56 angstrom, where $D=3.800$ eV. Electron correlation is missing, and the basis has no added diffuse functions for the negatively charged fluorine, so this $D$ is not a prediction of experiment; the relativistic shift is what matters here. In an uncontracted aug-cc-pVTZ basis $D$ rises to 3.93 eV, while the scalar shift found below changes by only 0.0001 eV.

The X2C shifts of the total energies are −0.0184 eV for Li, −2.3697 eV for F and −2.3757 eV for LiF. Hence

$$\Delta D_{\rm scalar}=-0.0184-2.3697+2.3757=-0.0124\ {\rm eV}.$$

About 99.5% of the atomic scalar shift has cancelled. The first-order operators, represented through the basis-set matrices of $T$, $V$ and $\mathbf p\cdot V\mathbf p$ that X2C also uses, give the same remainder:

$$-0.03725+0.02491\approx-0.0123\ {\rm eV},$$

where the first number is the mass-velocity part and the second the Darwin part. Evaluating $p^4$ and the density at the nuclei directly in the same basis gives −0.0374 and +0.0251 eV, with the same sum. The mass-velocity operator is negative and the Darwin energy positive, so the calculated signs show how the atoms and the molecule differ. The sum of $\langle p^4\rangle$ is larger in the separated atoms than in the molecule, which lowers the atoms more. The density at the nuclei, weighted by $Z$, is also larger in the atoms, and the positive Darwin energy offsets part of that lowering.

Adding the fluorine spin-orbit term gives

$$\Delta D=-0.01235-0.01655=-0.0289\ {\rm eV}=-2.8\ {\rm kJ/mol},$$

and $D$ falls from 3.800 to 3.771 eV. The spin-orbit part is the larger of the two, although the molecule itself has no first-order spin-orbit energy.

**CF4 and CCl4**

Atomising CF4 releases four fluorine atoms and one carbon atom:

$$\Delta D_{\rm SO}=-(4\times0.01655+0.00335)\approx-0.070\ {\rm eV}.$$

At a chosen C–F distance of 1.32 angstrom, Hartree-Fock with X2C in an uncontracted cc-pVDZ basis gives $\Delta D_{\rm scalar}=-0.046$ eV. First-order theory gives the same value to this precision. This basis is small and the convergence of the CF4 scalar shift with basis size has not been established here. Restricted open-shell atoms would raise $D$ by about 0.5 eV but move the scalar shift by only −0.0005 eV. The total is

$$\Delta D=-0.1155\ {\rm eV}=-11.1\ {\rm kJ/mol},$$

which is 2.7 times chemical accuracy. The last digit is not converged: the improved atomic lowerings quoted above alone change the total to −0.1159 eV, or −11.2 kJ/mol.

How far does this conclusion depend on Hartree-Fock? The scalar part alone is so close to the threshold that I would not rest the case on it. The spin-orbit part exceeds the threshold by itself. To bring the total back within 0.0434 eV, the scalar part would have to change sign and reach at least +0.026 eV.

For CCl4 I give only a partial estimate. The measured splitting of the chlorine atom is roughly 0.11 eV. Chlorine has the same $^2P$ level pattern as fluorine, so four atoms contribute

$$-4\times\frac{0.11}{3}\approx-0.15\ {\rm eV},$$

or roughly −14 kJ/mol. The small carbon term and the scalar part are not included.

**When the effect is smaller, and how to correct for it**

The first-order spin-orbit shift depends on how many of the released atoms have both $L$ and $S$ nonzero, as well as on their nuclear charge. LiF releases one such atom and CF4 releases five, and the spin-orbit part alone takes CF4 past 1 kcal/mol, although fluorine is the heaviest atom in both.

For a reaction in which all reactants and products are closed-shell singlets, the atomic energies cancel from the reaction energy. The first-order spin-orbit correction is then zero, and a scalar difference remains. Neglecting relativity can be much safer there than for atomisation, but the scalar difference still has to be checked for the reaction at hand.

Second-order spin-orbit coupling is neglected throughout. For a coupling of 0.03 eV and an assumed excitation energy of 5 eV, its scale is $0.03^2/5\approx2\times10^{-4}$ eV, far below the threshold. This estimate fails when a state that couples to the ground state lies close to it, and for heavy atoms, where the coupling is no longer small.

For your calculations, use a scalar-relativistic Hamiltonian for the molecule and the atoms alike, then subtract $\sum\delta_{\rm atom}$ from $D$. The same bookkeeping applies in density functional theory if the atomic energy is taken to represent the mean of the term. Do not subtract the atomic lowering again if the atomic energies already include spin-orbit coupling and refer to the lowest $J$ level. The numerical output below lists the separate contributions.

## Computed results

```
Chemical accuracy, 1 kcal/mol: 0.0434 eV
(Z alpha)^2 for F: 0.00431 (no unit)
-- Spin-orbit, free atoms
F: one-electron part of J=3/2 energy: -0.02452 eV
F: two-electron part of J=3/2 energy: 0.00797 eV
F: coupling constant A: -0.03311 eV
F: splitting J=1/2 minus J=3/2: 0.04966 eV
F: lowering below term mean: 0.01655 eV
C: coupling constant A: 0.00168 eV
C: lowering of J=0 below term mean: 0.00335 eV
-- Checks of the spin-orbit operator
F8+ 2p splitting, Breit-Pauli: 0.2958 eV
F8+ 2p splitting, exact Dirac: 0.2979 eV
Charge felt outside 1s pair, Z=9: 6.9998 (no unit)
-- LiF, Hartree-Fock, uncontracted def2-TZVP
Bond length: 1.5582 angstrom
D without relativity: 3.8003 eV
Scalar shift of total energy, Li atom: -0.0184 eV
Scalar shift of total energy, F atom: -2.3697 eV
Scalar shift of total energy, LiF: -2.3757 eV
Mass-velocity shift of D: -0.03725 eV
Darwin shift of D: 0.02491 eV
First-order scalar shift of D: -0.01233 eV
X2C scalar shift of D: -0.01235 eV
Spin-orbit shift of D: -0.01655 eV
Total relativistic shift of D: -0.02890 eV
Total relativistic shift of D: -2.79 kJ/mol
D with relativity: 3.7714 eV
-- CF4, Hartree-Fock, uncontracted cc-pVDZ
Chosen C-F distance: 1.32 angstrom
D without relativity: 13.0916 eV
Mass-velocity shift of D: -0.1384 eV
Darwin shift of D: 0.0925 eV
First-order scalar shift of D: -0.0459 eV
X2C scalar shift of D: -0.0459 eV
Spin-orbit shift of D: -0.0696 eV
Total relativistic shift of D: -0.1155 eV
Total relativistic shift of D: -11.1 kJ/mol
-- CCl4, spin-orbit of four Cl atoms only, rough
Rough measured Cl splitting (input): 0.11 eV
Rough spin-orbit shift of D: -0.15 eV
Rough spin-orbit shift of D: -14 kJ/mol
```
